# Why the mean bond enthalpy does not fix the first ligand loss: verification in Python

```python
"""
Result under test: the mean bond enthalpy Dbar of a complex ML_n fixes the sum
of its stepwise ligand-loss enthalpies D_k, but not the first loss D_n.
D_k = H(ML_(k-1)) + H(L) - H(ML_k);  Dbar = [H(M) + n H(L) - H(ML_n)] / n.
Real case: M = B, L = H, n = 3. Model case: an ML4 complex with bounded steps.
Geometries and vibrations: HF/cc-pVDZ. Energies: frozen-core CCSD(T)/cc-pVDZ.
Internal units are Hartree atomic units; reaction energies are in kJ/mol.
"""
import os
for variable in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS",
                 "MKL_NUM_THREADS"):
    os.environ[variable] = "1"  # must precede the numerical imports
import numpy as np
from scipy import constants as const
from scipy.linalg import block_diag
from scipy.optimize import linprog, root
from pyscf import cc, gto, lib, mcscf, scf

lib.num_threads(1)
HARTREE_J = const.physical_constants["Hartree energy"][0]
KJ = HARTREE_J * const.N_A / 1000.0
AMU = const.atomic_mass / const.m_e
TEMPERATURE = 298.15
KT = const.k * TEMPERATURE / HARTREE_J
BASIS, FCI_BASIS = "cc-pvdz", "6-31g"


def molecule(symbols, coords, spin, basis=BASIS):
    atoms = [(s, tuple(x)) for s, x in zip(symbols, coords)]
    return gto.M(atom=atoms, unit="Bohr", spin=spin, basis=basis, verbose=0)


def run_scf(mol, density=None):
    mf = scf.UHF(mol) if mol.spin else scf.RHF(mol)
    mf.conv_tol = 1e-10
    mf.max_cycle = 200
    mf.kernel(dm0=density)
    assert mf.converged
    return mf


def correlated_energy(mf):
    """CCSD(T) with the boron 1s orbital frozen; one electron needs only HF."""
    if mf.mol.nelectron == 1:
        return mf.e_tot
    has_boron = any(mf.mol.atom_symbol(i) == "B" for i in range(mf.mol.natm))
    solver = cc.CCSD(mf, frozen=1 if has_boron else None)
    solver.max_cycle = 100
    solver.kernel()
    assert solver.converged
    triples = solver.ccsd_t() if mf.mol.nelectron > 2 else 0.0
    return solver.e_tot + triples


def diatomic(p):
    return np.array([[0, 0, 0], [0, 0, p[0]]])


def bent(p):
    x, y = p[0] * np.cos(p[1]), p[0] * np.sin(p[1])
    return np.array([[0, 0, 0], [x, y, 0], [x, -y, 0]])


def trigonal(p):
    angles = 2 * np.pi * np.arange(3) / 3
    ring = [[p[0] * np.cos(a), p[0] * np.sin(a), 0] for a in angles]
    return np.array([[0, 0, 0]] + ring)


def relax(symbols, shape, start, spin):
    """Find the stationary HF geometry in bond lengths and angles."""
    memory = {"density": None}

    def evaluate(p):
        mf = run_scf(molecule(symbols, shape(p), spin), memory["density"])
        memory["density"] = mf.make_rdm1()
        return mf, mf.nuc_grad_method().kernel()

    def internal_gradient(p):
        _, gradient = evaluate(p)
        slopes = []
        for shift in 1e-4 * np.eye(len(p)):
            direction = (shape(p + shift) - shape(p - shift)) / 2e-4
            slopes.append(np.sum(gradient * direction))
        return np.array(slopes)

    best = root(internal_gradient, np.array(start, float), method="hybr",
                options={"xtol": 5e-5, "eps": 1e-4})
    mf, gradient = evaluate(best.x)
    assert np.max(np.abs(gradient)) < 3e-4
    return shape(best.x), mf


def frequencies(mf, linear):
    """Harmonic angular frequencies from the mass-weighted analytic Hessian."""
    count = mf.mol.natm
    hessian = mf.Hessian().kernel().transpose(0, 2, 1, 3)
    hessian = hessian.reshape(3 * count, 3 * count)
    masses = np.repeat(mf.mol.atom_mass_list(isotope_avg=True) * AMU, 3)
    values = np.linalg.eigvalsh(hessian / np.sqrt(np.outer(masses, masses)))
    internal = values[(5 if linear else 6):]
    assert np.all(internal > 0)
    return np.sqrt(internal)


def thermal_enthalpy(omega, rotation):
    """Zero-point and thermal terms; rotation is its energy divided by kT."""
    vibration = np.sum(omega / 2 + omega / np.expm1(omega / KT))
    return vibration + (2.5 + rotation) * KT


# Symbols, shape, starting parameters (bohr, radians), spin, linearity
species = {
    "BH3": (["B", "H", "H", "H"], trigonal, [2.26], 0, False),
    "BH2": (["B", "H", "H"], bent, [2.26, np.radians(63.5)], 1, False),
    "BH": (["B", "H"], diatomic, [2.33], 0, True),
    "H2": (["H", "H"], diatomic, [1.41], 0, True),
}
coords, fields, omega, energy, enthalpy = {}, {}, {}, {}, {}
for name, (symbols, shape, start, spin, linear) in species.items():
    coords[name], fields[name] = relax(symbols, shape, start, spin)
    omega[name] = frequencies(fields[name], linear)
    energy[name] = correlated_energy(fields[name])
    enthalpy[name] = energy[name] + thermal_enthalpy(
        omega[name], 1.0 if linear else 1.5)
for name in ("B", "H"):
    fields[name] = run_scf(molecule([name], [[0, 0, 0]], 1))
    energy[name] = correlated_energy(fields[name])
    enthalpy[name] = energy[name] + 2.5 * KT

chain = ["B", "BH", "BH2", "BH3"]


def removal(table, k):
    return (table[chain[k - 1]] + table["H"] - table[chain[k]]) * KJ


electronic = {k: removal(energy, k) for k in (3, 2, 1)}
steps = {k: removal(enthalpy, k) for k in (3, 2, 1)}
total = (enthalpy["B"] + 3 * enthalpy["H"] - enthalpy["BH3"]) * KJ
mean = total / 3
first_minus_mean = steps[3] - mean
assert abs(first_minus_mean) > 40.0

# Height of BH2 + H above the straight line joining the two end states
ladder = np.array([enthalpy[chain[k]] + (3 - k) * enthalpy["H"]
                   for k in range(4)]) * KJ
chord_at_two = np.interp(2, [0, 3], [ladder[0], ladder[3]])
height = ladder[2] - chord_at_two
assert abs(height - first_minus_mean) < 1e-6

# A distant hydrogen atom must reproduce the separate-fragment energy
far_coords = np.vstack([coords["BH2"], [0, 0, 60.0]])
far_mol = molecule(["B", "H", "H", "H"], far_coords, 2)
dm_bh2, dm_h = fields["BH2"].make_rdm1(), fields["H"].make_rdm1()
far_density = np.array([block_diag(dm_bh2[s], dm_h[s]) for s in (0, 1)])
far_energy = correlated_energy(run_scf(far_mol, far_density))
separation_error = (far_energy - energy["BH2"] - energy["H"]) * KJ
assert abs(separation_error) < 0.03

# Valence full configuration interaction checks the BH bond in a small basis
bh_small = run_scf(molecule(["B", "H"], coords["BH"], 0, FCI_BASIS))
b_small = run_scf(molecule(["B"], [[0, 0, 0]], 1, FCI_BASIS))
h_small = run_scf(molecule(["H"], [[0, 0, 0]], 1, FCI_BASIS))
b_rohf = scf.ROHF(b_small.mol)
b_rohf.max_cycle = 200
b_rohf.kernel()
assert b_rohf.converged
bh_fci = mcscf.CASCI(bh_small, bh_small.mol.nao - 1, (2, 2))
b_fci = mcscf.CASCI(b_rohf, b_rohf.mol.nao - 1, (2, 1))
bh_fci.verbose = b_fci.verbose = 0
bond_fci = (b_fci.kernel()[0] + h_small.e_tot - bh_fci.kernel()[0]) * KJ
bond_cc = (correlated_energy(b_small) + h_small.e_tot
           - correlated_energy(bh_small)) * KJ
assert abs(bond_fci - bond_cc) < 4.0

# Finite-difference vibration and explicit thermal level sums for BH
r_bh = np.linalg.norm(coords["BH"][1] - coords["BH"][0])
mass_b, mass_h = fields["BH"].mol.atom_mass_list(isotope_avg=True) * AMU
reduced_mass = mass_b * mass_h / (mass_b + mass_h)
delta = 0.02
curve = [run_scf(molecule(["B", "H"], diatomic([r_bh + d]), 0)).e_tot
         for d in (-delta, 0, delta)]
omega_fd = np.sqrt((curve[0] - 2 * curve[1] + curve[2])
                   / delta**2 / reduced_mass)
assert abs(omega_fd / omega["BH"][0] - 1) < 0.005
v, j = np.arange(40), np.arange(100)
vib_levels = omega["BH"][0] * (v + 0.5)
rot_levels = j * (j + 1) / (2 * reduced_mass * r_bh**2)
vib_weights = np.exp(-(vib_levels - vib_levels[0]) / KT)
rot_weights = (2 * j + 1) * np.exp(-rot_levels / KT)
level_sum = (np.average(vib_levels, weights=vib_weights)
             + np.average(rot_levels, weights=rot_weights) + 2.5 * KT)
thermal_error = (thermal_enthalpy(omega["BH"], 1.0) - level_sum) * KJ
assert abs(thermal_error) < 0.1  # classical rotation is an approximation

# Relaxed triplet BH tests the role of electron pairing in the intermediate
_, triplet_field = relax(["B", "H"], diatomic, [2.25], 2)
triplet = correlated_energy(triplet_field)
pairing = (triplet - energy["BH"]) * KJ
second_triplet = (triplet + energy["H"] - energy["BH2"]) * KJ
third_triplet = (energy["B"] + energy["H"] - triplet) * KJ
gap = electronic[3] - electronic[2]
gap_triplet = electronic[3] - second_triplet
assert pairing > 0 and gap > 0
assert abs(gap_triplet) < 0.5 * gap

# Competing molecular elimination and the effect of using the wrong enthalpy
elimination = (enthalpy["BH"] + enthalpy["H2"] - enthalpy["BH3"]) * KJ
assert elimination < steps[3]
hot = 700.0
factor = np.exp(first_minus_mean * 1000 / (const.R * hot))

# The allowed first-loss range: optimisation against the derived bounds
n_model, mean_model, cap_model = 4, 250.0, 300.0


def extreme(cap, sign):
    answer = linprog([0, 0, 0, sign], A_eq=[[1] * n_model],
                     b_eq=[n_model * mean_model],
                     bounds=[(0, cap)] * n_model, method="highs")
    assert answer.success
    return answer.x


for cap in (260.0, 300.0, 500.0, 1200.0):
    lower = max(0.0, n_model * mean_model - (n_model - 1) * cap)
    upper = min(cap, n_model * mean_model)
    assert abs(extreme(cap, 1)[-1] - lower) < 1e-6
    assert abs(extreme(cap, -1)[-1] - upper) < 1e-6
low_sequence = extreme(cap_model, 1)[::-1]
high_sequence = extreme(cap_model, -1)[::-1]

print(f"Temperature for enthalpies: {TEMPERATURE:.2f} K")
for name in ("BH3", "BH2", "BH", "H2"):
    distance = np.linalg.norm(coords[name][1] - coords[name][0])
    print(f"{name} bond length: {distance:.3f} bohr")
arm1, arm2 = coords["BH2"][1:] - coords["BH2"][0]
angle = np.degrees(np.arccos(np.dot(arm1, arm2)
                            / np.linalg.norm(arm1) / np.linalg.norm(arm2)))
print(f"BH2 angle: {angle:.1f} degrees")
for name in ("BH3", "BH2", "BH", "B", "H", "H2"):
    print(f"{name} electronic energy: {energy[name]:.6f} hartree")
for name in ("BH3", "BH2", "BH", "B", "H", "H2"):
    print(f"{name} enthalpy: {enthalpy[name]:.6f} hartree")
for k in (3, 2, 1):
    print(f"{chain[k]} -> {chain[k-1]} + H, electronic: "
          f"{electronic[k]:.1f} kJ/mol")
for k in (3, 2, 1):
    print(f"{chain[k]} -> {chain[k-1]} + H, enthalpy: "
          f"{steps[k]:.1f} kJ/mol")
print(f"BH3 atomisation enthalpy: {total:.1f} kJ/mol")
print(f"Mean B-H bond enthalpy: {mean:.1f} kJ/mol")
print(f"Mean B-H bond enthalpy: {mean / KJ:.4f} hartree")
print(f"First-loss enthalpy: {steps[3] / KJ:.4f} hartree")
print(f"First loss minus mean: {first_minus_mean:.1f} kJ/mol")
print(f"BH2 + H height above chord: {height:.1f} kJ/mol")
print(f"BH triplet minus singlet: {pairing:.1f} kJ/mol")
print(f"BH2 -> triplet BH + H, electronic: {second_triplet:.1f} kJ/mol")
print(f"Triplet BH -> B + H, electronic: {third_triplet:.1f} kJ/mol")
print(f"First minus second, singlet BH: {gap:.1f} kJ/mol")
print(f"First minus second, triplet BH: {gap_triplet:.1f} kJ/mol")
print(f"BH3 -> BH + H2, enthalpy: {elimination:.1f} kJ/mol")
print(f"Dissociation-constant error factor at {hot:.0f} K: {factor:.2e}")
print(f"BH bond, CCSD(T)/6-31G: {bond_cc:.2f} kJ/mol")
print(f"BH bond, valence FCI/6-31G: {bond_fci:.2f} kJ/mol")
print(f"Distant-fragment energy error: {separation_error:.5f} kJ/mol")
print(f"BH thermal formula minus level sum: {thermal_error:.3f} kJ/mol")
print(f"Model ML{n_model} mean: {mean_model:.0f} kJ/mol")
print(f"Model step ceiling: {cap_model:.0f} kJ/mol")
print("Model losses, lowest first loss: "
      + ", ".join(f"{x:.0f}" for x in low_sequence) + " kJ/mol")
print("Model losses, highest first loss: "
      + ", ".join(f"{x:.0f}" for x in high_sequence) + " kJ/mol")
print("finished without a failed check")
```

Printed output:

```
Temperature for enthalpies: 298.15 K
BH3 bond length: 2.265 bohr
BH2 bond length: 2.259 bohr
BH bond length: 2.336 bohr
H2 bond length: 1.413 bohr
BH2 angle: 127.6 degrees
BH3 electronic energy: -26.508582 hartree
BH2 electronic energy: -25.840426 hartree
BH electronic energy: -25.214702 hartree
B electronic energy: -24.589408 hartree
H electronic energy: -0.499278 hartree
H2 electronic energy: -1.163560 hartree
BH3 enthalpy: -26.477500 hartree
BH2 enthalpy: -25.821548 hartree
BH enthalpy: -25.205714 hartree
B enthalpy: -24.587047 hartree
H enthalpy: -0.496918 hartree
H2 enthalpy: -1.149814 hartree
BH3 -> BH2 + H, electronic: 443.4 kJ/mol
BH2 -> BH + H, electronic: 332.0 kJ/mol
BH -> B + H, electronic: 330.9 kJ/mol
BH3 -> BH2 + H, enthalpy: 417.5 kJ/mol
BH2 -> BH + H, enthalpy: 312.2 kJ/mol
BH -> B + H, enthalpy: 319.7 kJ/mol
BH3 atomisation enthalpy: 1049.4 kJ/mol
Mean B-H bond enthalpy: 349.8 kJ/mol
Mean B-H bond enthalpy: 0.1332 hartree
First-loss enthalpy: 0.1590 hartree
First loss minus mean: 67.7 kJ/mol
BH2 + H height above chord: 67.7 kJ/mol
BH triplet minus singlet: 125.0 kJ/mol
BH2 -> triplet BH + H, electronic: 457.0 kJ/mol
Triplet BH -> B + H, electronic: 205.8 kJ/mol
First minus second, singlet BH: 111.4 kJ/mol
First minus second, triplet BH: -13.6 kJ/mol
BH3 -> BH + H2, enthalpy: 320.2 kJ/mol
Dissociation-constant error factor at 700 K: 1.13e+05
BH bond, CCSD(T)/6-31G: 292.62 kJ/mol
BH bond, valence FCI/6-31G: 292.99 kJ/mol
Distant-fragment energy error: -0.00000 kJ/mol
BH thermal formula minus level sum: 0.048 kJ/mol
Model ML4 mean: 250 kJ/mol
Model step ceiling: 300 kJ/mol
Model losses, lowest first loss: 100, 300, 300, 300 kJ/mol
Model losses, highest first loss: 300, 300, 300, 100 kJ/mol
finished without a failed check
```
